# Can chemical ordering turn a bcc metal into an insulator?: verification in Python

```python
"""
Result under test: on a bcc lattice with one orbital per site, nearest-neighbour
hopping -t and one electron per site, site energies +D (corners) and -D (centres)
give bands +-sqrt(D^2+f^2), f=-8t cos(kx/2)cos(ky/2)cos(kz/2), and a full gap 2D.
Symbols: D = contrast, t = hop, t2 = hop2 (second neighbours, amplitude -t2),
a = cube edge; wave vectors are in 1/a and energies in eV.
Random alloys of the same atoms are treated by diagonalizing finite cells.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
a_nm = 0.43
hop = 0.30
D_strong = 1.30
D_weak = 0.45
temperature = 300.0
window = 0.30                      # photon-energy window for low-frequency average
a_m = a_nm * 1e-9
kT = sc.k * temperature / sc.e
near = [np.array(s) / 2 for s in itertools.product((-1, 1), repeat=3)]
second = [s * np.eye(3)[i] for i in range(3) for s in (-1, 1)]
# rough inverse-square distance rule for the second-neighbour amplitude
hop2 = hop * np.dot(near[0], near[0]) / np.dot(second[0], second[0])


def hopping_cell(L, t, t2, q):
    """Hopping matrix of L^3 cubes and its first two derivatives in q_x."""
    cells = np.array(list(np.ndindex(L, L, L)))
    n = L**3
    M = np.zeros((3, 2 * n, 2 * n), complex)
    own = np.arange(n)

    def add(sub_from, sub_to, delta, shift, amplitude):
        step = np.rint(delta + shift).astype(int)
        target = ((cells + step) % L) @ np.array([L * L, L, 1])
        value = amplitude * np.exp(1j * np.dot(q, delta))
        for p in range(3):
            M[p, own + sub_from * n, target + sub_to * n] += (
                value * (1j * delta[0])**p)

    for d in near:
        add(0, 1, d, -0.5, -t)
        add(1, 0, d, 0.5, -t)
    if t2 != 0:
        for d in second:
            add(0, 0, d, 0.0, -t2)
            add(1, 1, d, 0.0, -t2)
    return M


def solve_cell(L, D, t2=0.0, random_sites=False, q=None):
    """Levels, vectors, H' between occupied and empty states, and H''."""
    if q is None:
        q = rng.uniform(0, 2 * np.pi / L, 3)
    M = hopping_cell(L, hop, t2, q)
    n = L**3
    energies = np.repeat([D, -D], n)
    if random_sites:
        energies = rng.permutation(energies)
    E, U = np.linalg.eigh(M[0] + np.diag(energies))
    occ, emp = U[:, :n], U[:, n:]
    cross = emp.conj().T @ (M[1] @ occ)
    diamagnetic = np.sum(occ.conj() * (M[2] @ occ)).real
    return E, U, np.abs(cross)**2, diamagnetic


def structure(k):
    return -8 * hop * np.prod(np.cos(k / 2), axis=-1)


# 1. Real-space levels against the band formula, at a general twist and at zero.
L = 6
mesh = 2 * np.pi * np.array(list(np.ndindex(L, L, L))) / L
q_test = np.array([0.21, 0.47, 0.83])
E, U, cross2, dia = solve_cell(L, D_strong, q=q_test)
root = np.sqrt(D_strong**2 + structure(mesh + q_test)**2)
assert np.allclose(E, np.sort(np.r_[-root, root]), atol=1e-9)
charge_cell = 2 * np.sum(np.abs(U[L**3:, :L**3])**2) / L**3
assert abs(charge_cell - 1 - np.mean(D_strong / root)) < 1e-9
E0 = solve_cell(L, D_strong, q=np.zeros(3))[0]
gap_cell = E0[L**3] - E0[L**3 - 1]
assert abs(gap_cell - 2 * D_strong) < 1e-9

# 2. Unequal nearest-neighbour bonds cannot shrink the gap or move levels across it.
T = hopping_cell(4, hop, 0.0, np.zeros(3))[0].real
factors = rng.uniform(0.2, 1.8, T.shape)
T = T * (factors + factors.T) / 2
E_bonds = np.linalg.eigvalsh(T + np.diag(np.repeat([D_weak, -D_weak], 64)))
assert np.min(np.abs(E_bonds)) >= D_weak - 1e-10
assert np.sum(E_bonds < 0) == 64


# 3. Drude weight relative to <H''>: vanishing with order, full for equal sites.
def drude_ratio(D, q):
    levels, _, c2, d2 = solve_cell(6, D, q=q)
    half = len(levels) // 2
    difference = levels[half:, None] - levels[None, :half]
    return (d2 - 2 * np.sum(c2 / difference)) / d2


drude_ordered = drude_ratio(D_strong, q_test)
drude_equal = drude_ratio(0.0, q_test)
assert abs(drude_ordered) < 0.05   # remainder decays with finite cell size
assert abs(drude_equal - 1) < 1e-5


# 4. Second-neighbour hopping: explicit neighbour sums against the gap formula.
def gap_from_sums(D, t2, points=24):
    axis = 2 * np.pi * np.arange(points) / points
    k = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
    off = sum(-hop * np.exp(1j * k @ d) for d in near)
    diag = sum(-t2 * np.exp(1j * k @ d) for d in second).real
    H = np.zeros((len(k), 2, 2), complex)
    H[:, 0, 0], H[:, 1, 1] = diag + D, diag - D
    H[:, 0, 1], H[:, 1, 0] = off, off.conj()
    bands = np.linalg.eigvalsh(H)
    return bands[:, 1].min() - bands[:, 0].max()


gap2 = {}
for D in (D_strong, D_weak):
    assert 4 * hop2 <= np.sqrt(D**2 + 64 * hop**2) - D
    gap2[D] = gap_from_sums(D, hop2)
    assert abs(gap2[D] - (2 * D - 8 * hop2)) < 1e-9
    assert abs(gap_from_sums(D, -hop2) - gap2[D]) < 1e-9
assert gap2[D_strong] > 0 > gap2[D_weak]


# 5. Random alloys: low-frequency conductivity, level spacing, participation.
def alloy_average(L, D, samples, t2=0.0, random_sites=True):
    results = []
    n = L**3
    for _ in range(samples):
        levels, vectors, c2, _ = solve_cell(L, D, t2, random_sites)
        difference = levels[n:, None] - levels[None, :n]
        use = difference < window
        total = np.sum(c2[use] / difference[use]) / (window * n)
        sigma = 2 * np.pi * sc.e**2 / (sc.hbar * a_m) * total
        ipr = np.mean(np.sum(np.abs(vectors[:, n - 10:n + 10])**4, axis=0))
        results.append((sigma, levels[n] - levels[n - 1], ipr))
    results = np.array(results)
    error = results[:, 0].std(ddof=1) / np.sqrt(samples)
    return (*results.mean(axis=0), error)


weak6 = alloy_average(6, D_weak, 10)
weak8 = alloy_average(8, D_weak, 3)
ordered_weak = alloy_average(6, D_weak, 2, random_sites=False)
strong6 = alloy_average(6, D_strong, 6)
strong6_t2 = alloy_average(6, D_strong, 6, t2=hop2)
assert ordered_weak[0] == 0 and ordered_weak[1] >= 2 * D_weak - 1e-9
assert weak6[0] > 2e4 and weak8[0] > 2e4
assert weak6[1] < 0.05 * 2 * D_weak
# few random cells and twists: sampling scatter sets this tolerance
assert abs(weak8[0] / weak6[0] - 1) < 0.35
assert weak8[2] / weak6[2] < 0.70  # extended states dilute as the cell grows


# 6. Thermal carriers with charge neutrality, checked for grid convergence.
def thermal_density(D, t2, points):
    axis = (np.arange(points) + 0.5) * np.pi / points
    x, y, z = np.meshgrid(axis, axis, axis, indexing="ij")
    f = 8 * hop * np.cos(x / 2) * np.cos(y / 2) * np.cos(z / 2)
    r = np.sqrt(D**2 + f**2)
    common = -2 * t2 * (np.cos(x) + np.cos(y) + np.cos(z))

    def electrons(mu):
        return np.mean(1 / (np.exp((common + r - mu) / kT) + 1))

    def holes(mu):
        return np.mean(1 / (np.exp((mu - common + r) / kT) + 1))

    mu = brentq(lambda m: np.log(electrons(m) / holes(m)), -2.0, 2.0)
    return 2 * electrons(mu) / (a_m * 100)**3, np.mean(D / r)


n_thermal, transfer = thermal_density(D_strong, 0.0, 60)
n_thermal_t2, _ = thermal_density(D_strong, hop2, 60)
assert abs(thermal_density(D_strong, 0.0, 80)[0] / n_thermal - 1) < 0.02
assert abs(thermal_density(D_strong, hop2, 80)[0] / n_thermal_t2 - 1) < 0.02


# 7. Interband tunnelling: time evolution through the zone against the exponent.
D_lz, force = 0.5, 0.2             # in units of t, and of t per cube edge


def evolve(time, psi):
    f = -8 * np.cos(force * time / 2)
    return -1j * np.array([D_lz * psi[0] + f * psi[1],
                           f * psi[0] - D_lz * psi[1]])


start = np.linalg.eigh(np.array([[D_lz, -8.0], [-8.0, -D_lz]]))[1][:, 0]
finish = np.linalg.eigh(np.array([[D_lz, 8.0], [8.0, -D_lz]]))[1][:, 1]
run = solve_ivp(evolve, (0, 2 * np.pi / force), start.astype(complex),
                method="DOP853", rtol=1e-8, atol=1e-10)
p_evolved = abs(np.vdot(finish, run.y[:, -1]))**2
p_formula = np.exp(-np.pi * D_lz**2 / (4 * force))
assert abs(p_evolved - p_formula) < 0.02
field0 = np.pi * D_strong**2 / (4 * hop * a_nm) * 10   # V/nm to MV/cm

width = E0[L**3 - 1] - E0[0]
filling_error = 0.001
print("INPUTS")
print(f"cube edge a (rough CsAu regime): {a_nm:.2f} nm")
print(f"hopping t (chosen): {hop:.2f} eV")
print(f"strong contrast D: {D_strong:.2f} eV")
print(f"weak contrast D: {D_weak:.2f} eV")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print("ORDERED CRYSTAL, STRONG CONTRAST")
print(f"width of equal-site band 16t: {16 * hop:.2f} eV")
print(f"gap from real-space cell: {gap_cell:.4f} eV")
print(f"width of filled lower band: {width:.3f} eV")
print(f"electrons moved to each low site: {transfer:.3f}")
print(f"Drude weight / <H''>, ordered, 6^3 cubes: {drude_ordered:.5f}")
print(f"Drude weight / <H''>, equal sites: {drude_equal:.5f}")
print(f"thermal electrons, t2=0: {n_thermal:.2e} cm^-3")
print(f"filling error assumed: {filling_error:.3f} electron per cube")
print(f"carriers from it: {filling_error / (a_m * 100)**3:.2e} cm^-3")
print(f"tunnelling field F0: {field0:.0f} MV/cm")
print(f"tunnelling exponent F0/F at 1 MV/cm: {field0:.0f}")
print(f"tunnelling test, evolved: {p_evolved:.4f}; formula: {p_formula:.4f}")
print("SECOND NEIGHBOURS")
print(f"rough estimate t2: {hop2:.3f} eV; t2/t: {hop2 / hop:.2f}")
print(f"gap with t2, strong contrast: {gap2[D_strong]:.3f} eV")
print(f"gap with t2, weak contrast: {gap2[D_weak]:.3f} eV (negative: overlap)")
print(f"largest t2 keeping a gap, strong: {D_strong / 4:.4f} eV")
print(f"largest t2 keeping a gap, weak: {D_weak / 4:.4f} eV")
print(f"thermal electrons with t2, strong: {n_thermal_t2:.2e} cm^-3")
print("ORDER AGAINST RANDOMNESS, WEAK CONTRAST, t2=0")
print(f"photon-energy window: 0 to {window:.2f} eV")
print(f"ordered gap: {2 * D_weak:.2f} eV")
print(f"ordered conductivity in window: {ordered_weak[0]:.1f} S/m")
for size, data in ((6, weak6), (8, weak8)):
    print(f"random, {2 * size**3} sites: conductivity {data[0]:.2e} S/m")
    print(f"  standard error: {data[3]:.1e} S/m")
    print(f"  level spacing at Fermi energy: {data[1]:.5f} eV")
    print(f"  inverse participation ratio: {data[2]:.5f}")
print(f"rough random resistivity from window average, 1024 sites: {1e8 / weak8[0]:.0f} microohm cm")
print("RANDOM CELLS, STRONG CONTRAST, 432 SITES (rare transitions: errors unreliable)")
for label, data in (("t2=0", strong6), ("with t2", strong6_t2)):
    print(f"{label}: conductivity {data[0]:.2e} S/m, error {data[3]:.1e} S/m")
    print(f"  level spacing at Fermi energy: {data[1]:.5f} eV")
    print(f"  inverse participation ratio: {data[2]:.5f}")
print("done: every assertion held")
```

Running it gives:

```
INPUTS
cube edge a (rough CsAu regime): 0.43 nm
hopping t (chosen): 0.30 eV
strong contrast D: 1.30 eV
weak contrast D: 0.45 eV
temperature: 300 K; kT: 0.02585 eV
ORDERED CRYSTAL, STRONG CONTRAST
width of equal-site band 16t: 4.80 eV
gap from real-space cell: 2.6000 eV
width of filled lower band: 1.429 eV
electrons moved to each low site: 0.883
Drude weight / <H''>, ordered, 6^3 cubes: -0.00162
Drude weight / <H''>, equal sites: 1.00000
thermal electrons, t2=0: 1.21e+00 cm^-3
filling error assumed: 0.001 electron per cube
carriers from it: 1.26e+19 cm^-3
tunnelling field F0: 103 MV/cm
tunnelling exponent F0/F at 1 MV/cm: 103
tunnelling test, evolved: 0.3748; formula: 0.3747
SECOND NEIGHBOURS
rough estimate t2: 0.225 eV; t2/t: 0.75
gap with t2, strong contrast: 0.800 eV
gap with t2, weak contrast: -0.900 eV (negative: overlap)
largest t2 keeping a gap, strong: 0.3250 eV
largest t2 keeping a gap, weak: 0.1125 eV
thermal electrons with t2, strong: 6.92e+12 cm^-3
ORDER AGAINST RANDOMNESS, WEAK CONTRAST, t2=0
photon-energy window: 0 to 0.30 eV
ordered gap: 0.90 eV
ordered conductivity in window: 0.0 S/m
random, 432 sites: conductivity 1.66e+05 S/m
  standard error: 7.6e+03 S/m
  level spacing at Fermi energy: 0.00587 eV
  inverse participation ratio: 0.00576
random, 1024 sites: conductivity 1.59e+05 S/m
  standard error: 7.5e+03 S/m
  level spacing at Fermi energy: 0.00270 eV
  inverse participation ratio: 0.00244
rough random resistivity from window average, 1024 sites: 630 microohm cm
RANDOM CELLS, STRONG CONTRAST, 432 SITES (rare transitions: errors unreliable)
t2=0: conductivity 2.20e+02 S/m, error 1.8e+02 S/m
  level spacing at Fermi energy: 0.24729 eV
  inverse participation ratio: 0.03302
with t2: conductivity 1.12e-01 S/m, error 1.1e-01 S/m
  level spacing at Fermi energy: 0.40842 eV
  inverse participation ratio: 0.02550
done: every assertion held
```
